# Inferring the polarizability of BN from an amorphous film's permittivity: a numerical check

```python
"""Apparent polarizability volume of a BN unit in an amorphous BN film.

Result under test: alpha = 3/(4 pi n) * (k-1)/(k+2), about 0.97 A^3 for
density 2.1 g/cm^3 and k = 1.78.
n: BN units per A^3; k: relative permittivity; alpha: polarizability volume.
Also tested: for random arrays of undamped point dipoles, this alpha is an
upper bound on the one that gives k, with k averaged over field directions.
The bound need not hold for k along one axis of a layered array, or for
dipoles damped at short distance.
The value is compared with Hartree-Fock polarizabilities of BN molecules.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from pyscf import gto, scf

PI = np.pi
BOHR = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom
MOLAR_MASS = 10.81 + 14.007                                # g/mol, B + N
density, k_film, thickness = 2.1, 1.78, 3.0                # g/cm^3, 1, nm


def number_density(rho):
    return rho * const.N_A / MOLAR_MASS * 1e-24            # per A^3


def invert_cm(k, rho):
    return 3 / (4 * PI * number_density(rho)) * (k - 1) / (k + 2)


def forward_cm(alpha, rho):
    x = 4 * PI * number_density(rho) * alpha / 3
    return (1 + 2 * x) / (1 - x)


n_units = number_density(density)
alpha_cm = invert_cm(k_film, density)
alpha_no_local = (k_film - 1) / (4 * PI * n_units)
assert abs(alpha_cm - 0.97) < 0.005


# ---- periodic point dipoles: Ewald sum at fixed macroscopic field ----
def dipole_tensor(points, box):
    """Field at site i from unit dipoles at site j and all its images."""
    count = len(points)
    eta = 8.0 / box
    m = np.arange(-10, 11)
    grid = np.array(np.meshgrid(m, m, m)).reshape(3, -1).T
    norm2 = (grid**2).sum(axis=1)
    waves = 2 * PI / box * grid[(norm2 > 0) & (norm2 <= 104)]
    q2 = (waves**2).sum(axis=1)
    root = np.sqrt(4 * PI / box**3 * np.exp(-q2 / (4 * eta**2)) / q2)
    phase = waves @ points.T
    scaled = root[:, None] * waves
    tensor = np.zeros((3 * count, 3 * count))
    for trig in (np.cos(phase), np.sin(phase)):
        f = (trig[:, :, None] * scaled[:, None, :]).reshape(len(q2), -1)
        tensor -= f.T @ f
    sep = points[:, None, :] - points[None, :, :]
    sep -= box * np.round(sep / box)
    r = np.sqrt((sep**2).sum(axis=2))
    np.fill_diagonal(r, 1.0)
    from scipy.special import erfc
    gauss = 2 * eta / np.sqrt(PI) * np.exp(-(eta * r)**2)
    b = erfc(eta * r) / r**3 + gauss / r**2
    c = 3 * erfc(eta * r) / r**5 + gauss * (2 * eta**2 + 3 / r**2) / r**2
    np.fill_diagonal(b, 0.0)
    np.fill_diagonal(c, 0.0)
    real = c[:, :, None, None] * sep[:, :, :, None] * sep[:, :, None, :]
    real -= b[:, :, None, None] * np.eye(3)
    tensor += real.transpose(0, 2, 1, 3).reshape(3 * count, 3 * count)
    tensor += 4 * eta**3 / (3 * np.sqrt(PI)) * np.eye(3 * count)
    return tensor


def k_from_dipoles(tensor, site_alpha, box):
    uniform = np.tile(np.eye(3), (len(site_alpha), 1))
    matrix = np.diag(np.repeat(1 / site_alpha, 3)) - tensor
    moments = np.linalg.solve(matrix, uniform)
    return 1 + 4 * PI / box**3 * np.trace(uniform.T @ moments) / 3


# cubic lattice: k computed from the dipoles must return the input k
side = 4
box_cubic = side / n_units**(1 / 3)
lattice = np.array([(i, j, l) for i in range(side) for j in range(side)
                    for l in range(side)]) * box_cubic / side
k_cubic = k_from_dipoles(dipole_tensor(lattice, box_cubic),
                         np.full(side**3, alpha_cm), box_cubic)
assert abs(k_cubic - k_film) < 1e-4

# random B and N sites with a least separation
rng = np.random.default_rng(7)
sites, least_distance = 128, 1.45
box_random = (sites / 2 / n_units)**(1 / 3)
shares = (0.50, 0.25)            # part of alpha carried by the B site
k_disorder = {s: [] for s in shares}
alpha_disorder = {s: [] for s in shares}
for sample in range(5):
    chosen = []
    while len(chosen) < sites:
        trial = rng.random(3) * box_random
        if chosen:
            gap = np.array(chosen) - trial
            gap -= box_random * np.round(gap / box_random)
            if (gap**2).sum(axis=1).min() < least_distance**2:
                continue
        chosen.append(trial)
    tensor = dipole_tensor(np.array(chosen), box_random)
    blocks = tensor.reshape(sites, 3, sites, 3)
    traces = np.einsum("iaja->ij", blocks)
    assert np.allclose(traces, 4 * PI / box_random**3, atol=1e-5)
    for share in shares:
        split = np.tile([share, 1 - share], sites // 2)
        root = np.sqrt(np.repeat(split * alpha_cm, 3))
        top = np.linalg.eigvalsh(root[:, None] * tensor * root)[-1]
        assert top < 1           # no polarization catastrophe
        k_now = k_from_dipoles(tensor, split * alpha_cm, box_random)
        assert k_now > k_film
        k_disorder[share].append(k_now)
        alpha_disorder[share].append(brentq(
            lambda a: k_from_dipoles(tensor, split * a, box_random) - k_film,
            0.3 * alpha_cm, alpha_cm, xtol=1e-6))

# ---- sensitivity to the measured k and density ----
slope_k = 3 / ((k_film - 1) * (k_film + 2))
step = 1e-4
numeric_k = np.log(invert_cm(k_film + step, density)
                   / invert_cm(k_film - step, density)) / (2 * step)
numeric_rho = np.log(invert_cm(k_film, density * (1 + step))
                     / invert_cm(k_film, density * (1 - step))) / (2 * step)
assert abs(numeric_k - slope_k) < 1e-6
assert abs(numeric_rho + 1) < 1e-6

# ---- Hartree-Fock polarizabilities of planar BN molecules ----
BN, BH, NH = 1.43, 1.20, 1.01    # round bond lengths, angstrom
angles = np.radians([90, 210, 330])
bond_dirs = np.stack([np.cos(angles), np.sin(angles), 0 * angles], axis=1)


def planar_molecule(steps):
    """Walk on a honeycomb from a B site; fill open bonds with H."""
    kinds, places = ["B"], [np.zeros(3)]
    for s in steps:
        sign = 1 if kinds[-1] == "B" else -1
        places.append(places[-1] + sign * BN * bond_dirs[s])
        kinds.append("N" if kinds[-1] == "B" else "B")
    atoms = list(zip(kinds, places))
    for kind, place in zip(kinds, places):
        sign, length = (1, BH) if kind == "B" else (-1, NH)
        for d in bond_dirs:
            target = place + sign * BN * d
            if min(np.linalg.norm(target - p) for p in places) > 0.1:
                atoms.append(("H", place + sign * length * d))
    return gto.M(atom=[(s, tuple(p)) for s, p in atoms],
                 basis="6-31+g*", verbose=0)


def mean_polarizability(mol, weights):
    """Direction-weighted polarizability (A^3) from induced dipoles."""
    field = 0.002                # atomic units
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    energy0 = mf.kernel()
    assert mf.converged
    dm0 = mf.make_rdm1()
    dipole0 = mf.dip_moment(unit="AU", verbose=0)
    core = mf.get_hcore()
    position = mol.intor("int1e_r")
    nuclear = mol.atom_charges() @ mol.atom_coords()
    total = 0.0
    for axis, weight in enumerate(weights):
        if weight == 0:
            continue
        h_field = core + field * position[axis]
        mf.get_hcore = lambda *args, h=h_field: h
        energy = mf.kernel(dm0=dm0) - field * nuclear[axis]
        assert mf.converged
        dipole = mf.dip_moment(unit="AU", verbose=0)
        by_dipole = (dipole[axis] - dipole0[axis]) / field
        by_energy = -2 * (energy - energy0 + field * dipole0[axis]) / field**2
        assert abs(by_dipole / by_energy - 1) < 0.01
        total += weight * by_dipole
    return total * BOHR**3


third = (1 / 3, 1 / 3, 1 / 3)
alpha_pair = mean_polarizability(planar_molecule([0]), third)
alpha_chain = mean_polarizability(planar_molecule([0, 1, 0]), third)
# threefold symmetry makes the two in-plane directions of the ring equal
alpha_ring = mean_polarizability(planar_molecule([0, 1, 2, 0, 1]),
                                 (2 / 3, 0, 1 / 3))
unit_bn, unit_h = np.linalg.solve([[1, 4], [3, 6]], [alpha_pair, alpha_ring])
chain_additive = 2 * unit_bn + 6 * unit_h
assert abs(chain_additive / alpha_chain - 1) < 0.10
free_h = 4.5 * BOHR**3
unit_low = (alpha_ring - 6 * free_h) / 3
assert 0 < unit_h < free_h
assert alpha_cm < unit_low < unit_bn

# ---- density or series layer that would reconcile the two ----
estimates = {"low": unit_low, "additive": unit_bn}
implied = {}
for name, unit in estimates.items():
    k_dense = forward_cm(unit, density)
    rho_needed = density * alpha_cm / unit
    assert abs(forward_cm(unit, rho_needed) - k_film) < 1e-9
    layer = thickness * (1 / k_film - 1 / k_dense) / (1 - 1 / k_dense)
    # potential on a grid: dense film in series with a vacuum-like layer
    cells = 30
    widths = np.repeat([(thickness - layer) / cells, layer / cells], cells)
    links = np.repeat([k_dense, 1.0], cells) / widths
    stiffness = (np.diag(links[:-1] + links[1:])
                 - np.diag(links[1:-1], 1) - np.diag(links[1:-1], -1))
    source = np.zeros(2 * cells - 1)
    source[-1] = links[-1]       # one volt across the stack
    potential = np.linalg.solve(stiffness, source)
    k_stack = links[0] * potential[0] * thickness
    assert abs(k_stack - k_film) < 1e-8
    implied[name] = (k_dense, rho_needed, layer)

print(f"Film density: {density:.2f} g/cm^3")
print(f"Film relative permittivity k: {k_film:.2f}")
print(f"Film thickness (rough typical value): {thickness:.1f} nm")
print(f"Molar mass of BN: {MOLAR_MASS:.3f} g/mol")
print(f"Number density of BN units: {n_units:.5f} per A^3")
print(f"Volume per BN unit: {1 / n_units:.3f} A^3")
print(f"(k-1)/(k+2): {(k_film - 1) / (k_film + 2):.5f}")
print(f"Clausius-Mossotti alpha per BN: {alpha_cm:.4f} A^3")
print(f"Same alpha: {alpha_cm / BOHR**3:.3f} a0^3")
print(f"alpha without local field: {alpha_no_local:.4f} A^3")
print(f"Local-field factor (k+2)/3: {(k_film + 2) / 3:.4f}")
print(f"k of cubic dipole lattice (Ewald): {k_cubic:.5f}")
print(f"d ln(alpha)/dk: {slope_k:.4f}")
for shift in (-0.1, 0.1):
    print(f"alpha at k = {k_film + shift:.2f}: "
          f"{invert_cm(k_film + shift, density):.4f} A^3")
for shift in (-0.1, 0.1):
    print(f"alpha at density {density + shift:.1f} g/cm^3: "
          f"{invert_cm(k_film, density + shift):.4f} A^3")
print(f"Random arrays: {sample + 1} samples of {sites} sites, "
      f"least distance {least_distance:.2f} A")
for share in shares:
    ks, als = np.array(k_disorder[share]), np.array(alpha_disorder[share])
    print(f"B share {share:.2f}: k at the CM alpha: {ks.mean():.3f}, "
          f"sample spread {ks.std(ddof=1):.3f}")
    print(f"B share {share:.2f}: alpha giving the film k: "
          f"{als.mean():.3f} A^3, sample spread {als.std(ddof=1):.3f} A^3")
print(f"Bond lengths BN, BH, NH: {BN:.2f}, {BH:.2f}, {NH:.2f} A")
print(f"RHF/6-31+G* alpha of H2BNH2: {alpha_pair:.3f} A^3")
print(f"RHF/6-31+G* alpha of borazine: {alpha_ring:.3f} A^3")
print(f"RHF/6-31+G* alpha of chain B2N2H6: {alpha_chain:.3f} A^3")
print(f"Additive prediction for the chain: {chain_additive:.3f} A^3")
print(f"Additive BN part: {unit_bn:.3f} A^3")
print(f"Additive H part: {unit_h:.3f} A^3")
print(f"Free H atom alpha: {free_h:.3f} A^3")
print(f"Low estimate of BN part: {unit_low:.3f} A^3")
for name, (k_dense, rho_needed, layer) in implied.items():
    print(f"{name} estimate: k at the film density: {k_dense:.2f}")
    print(f"{name} estimate: density giving film k: {rho_needed:.2f} g/cm^3")
    print(f"{name} estimate: series vacuum layer: {layer:.2f} nm")
print("PASS")
```

Printed output:

```
Film density: 2.10 g/cm^3
Film relative permittivity k: 1.78
Film thickness (rough typical value): 3.0 nm
Molar mass of BN: 24.817 g/mol
Number density of BN units: 0.05096 per A^3
Volume per BN unit: 19.624 A^3
(k-1)/(k+2): 0.20635
Clausius-Mossotti alpha per BN: 0.9667 A^3
Same alpha: 6.524 a0^3
alpha without local field: 1.2180 A^3
Local-field factor (k+2)/3: 1.2600
k of cubic dipole lattice (Ewald): 1.78000
d ln(alpha)/dk: 1.0175
alpha at k = 1.68: 0.8657 A^3
alpha at k = 1.88: 1.0625 A^3
alpha at density 2.0 g/cm^3: 1.0150 A^3
alpha at density 2.2 g/cm^3: 0.9228 A^3
Random arrays: 5 samples of 128 sites, least distance 1.45 A
B share 0.50: k at the CM alpha: 1.823, sample spread 0.003
B share 0.50: alpha giving the film k: 0.930 A^3, sample spread 0.002 A^3
B share 0.25: k at the CM alpha: 1.856, sample spread 0.012
B share 0.25: alpha giving the film k: 0.908 A^3, sample spread 0.007 A^3
Bond lengths BN, BH, NH: 1.43, 1.20, 1.01 A
RHF/6-31+G* alpha of H2BNH2: 3.138 A^3
RHF/6-31+G* alpha of borazine: 7.650 A^3
RHF/6-31+G* alpha of chain B2N2H6: 5.836 A^3
Additive prediction for the chain: 5.688 A^3
Additive BN part: 1.962 A^3
Additive H part: 0.294 A^3
Free H atom alpha: 0.667 A^3
Low estimate of BN part: 1.216 A^3
low estimate: k at the film density: 2.05
low estimate: density giving film k: 1.67 g/cm^3
low estimate: series vacuum layer: 0.44 nm
additive estimate: k at the film density: 3.16
additive estimate: density giving film k: 1.03 g/cm^3
additive estimate: series vacuum layer: 1.08 nm
PASS
```
